# Permanent Dipoles Couple Without Retardation, and When Rotation Restores It

## What dimensions and symmetry fix

Let two molecules A and B sit a distance $R$ apart, with $\mathbf n$ the unit vector from A to B, and let them carry fixed dipoles $\boldsymbol\mu_A$ and $\boldsymbol\mu_B$. The leading energy of photon exchange is linear in each dipole and invariant under rotations and reflections. Reflection excludes the pseudoscalar $\mathbf n\cdot(\boldsymbol\mu_A\times\boldsymbol\mu_B)$, so the energy has the form

$$V=\frac{a\,\boldsymbol\mu_A\!\cdot\boldsymbol\mu_B+b\,(\boldsymbol\mu_A\!\cdot\mathbf n)(\boldsymbol\mu_B\!\cdot\mathbf n)}{R^3}.$$

With $4\pi\varepsilon_0=1$, the product $\mu_A\mu_B$ is an energy times a volume, so $a$ and $b$ are dimensionless. They could depend on $\hbar$, $c$ and $R$, but no dimensionless combination of these three exists. Hence $a$ and $b$ are pure numbers, and the power $R^{-3}$ holds at every distance. Retardation needs a further quantity, such as a transition frequency $\omega$, which supplies the ratio $\omega R/c$. A dipole that does not change has none.

The photon field is transverse, so the field of A has zero divergence away from A. Since $\partial_i(\delta_{ij}R^{-3})=-3n_jR^{-4}$ and $\partial_i(x_ix_jR^{-5})=(3+1-5)x_jR^{-5}=-n_jR^{-4}$, this requires $-3a-b=0$, or $b=-3a$. One number, $a$, remains to be calculated.

## Setting

Hartree atomic units are used, with $c\approx137.036$. The molecules do not overlap, their centres are fixed, and each couples to the field as a point dipole. In the multipolar form of the theory

$$H=H_A+H_B+\sum_{\mathbf k\lambda}\omega\,a^\dagger a-\boldsymbol\mu_A\!\cdot\mathbf d(\mathbf R_A)-\boldsymbol\mu_B\!\cdot\mathbf d(\mathbf R_B),$$

$$\mathbf d(\mathbf r)=i\sum_{\mathbf k\lambda}g\,\mathbf e\left(a\,e^{i\mathbf k\cdot\mathbf r}-a^\dagger e^{-i\mathbf k\cdot\mathbf r}\right),\qquad g=\sqrt{2\pi\omega/\mathcal V},\quad \omega=ck.$$

The polarization vectors $\mathbf e$ are real, $\mathcal V$ is the quantization volume, and mode labels on $a$, $g$, $\mathbf e$ are suppressed. This Hamiltonian has no separate Coulomb term between the molecules: the whole interaction is carried by photons. Mode sums are understood with a smooth cutoff at wavelengths far below $R$. Photons emitted and reabsorbed by one molecule change its own properties; they are counted as part of its dressed dipole and polarizability.

**Theorem.** Under these assumptions:

(i) Two dipoles of fixed orientation have, at every $R$, the exchange energy
$$V=\frac{\boldsymbol\mu_A\!\cdot\boldsymbol\mu_B-3(\boldsymbol\mu_A\!\cdot\mathbf n)(\boldsymbol\mu_B\!\cdot\mathbf n)}{R^3}.$$

(ii) If A carries a fixed dipole, B feels it through the static field $\mathbf E_A=[3\mathbf n(\mathbf n\cdot\boldsymbol\mu_A)-\boldsymbol\mu_A]/R^3$. To second order in this field the induction energy is $-\tfrac12\mathbf E_A\!\cdot\alpha_B(0)\cdot\mathbf E_A$ at every $R$.

(iii) If the orientations are classical and in equilibrium at temperature $T$, with $\mu_A\mu_B/R^3\ll kT$, the orientation (Keesom) free energy is $-\mu_A^2\mu_B^2/(3kTR^6)$ at every $R$.

Quantum rotation limits the reach of (ii) and (iii), as the Proposition below shows.

## Lemma 1: the field tensor

For $\mathbf R=\mathbf R_B-\mathbf R_A\neq0$ and real $\xi\ge0$, define

$$G_{ij}(i\xi)=\frac{4\pi}{\mathcal V}\sum_{\mathbf k}\left(\delta_{ij}-\hat k_i\hat k_j\right)\cos(\mathbf k\cdot\mathbf R)\,\frac{\omega^2}{\omega^2+\xi^2}.$$

Then, with $x=\xi R/c$,

$$G_{ij}(i\xi)=-\frac{e^{-x}}{R^3}\left[(\delta_{ij}-3n_in_j)(1+x)+(\delta_{ij}-n_in_j)x^2\right].$$

*Proof.* Put $\kappa=\xi/c$. The frequency factor is $k^2/(k^2+\kappa^2)$, and its $k^2$ turns the bracket into $k^2\delta_{ij}-k_ik_j$. Acting on $e^{i\mathbf k\cdot\mathbf R}$, the operator $\partial_i\partial_j-\delta_{ij}\nabla^2$ produces this same factor. Therefore

$$G_{ij}=(\partial_i\partial_j-\delta_{ij}\nabla^2)f,\qquad f=\int\!\frac{d^3k}{(2\pi)^3}\frac{4\pi\,e^{i\mathbf k\cdot\mathbf R}}{k^2+\kappa^2}=\frac{e^{-\kappa R}}{R}.$$

The last equality holds because $f$ is the decaying solution of $(-\nabla^2+\kappa^2)f=4\pi\delta(\mathbf R)$: away from the origin $(Rf)''=\kappa^2Rf$, and near it $f\to1/R$. For a radial function $\partial_i\partial_jf=(\delta_{ij}-n_in_j)f'/R+n_in_jf''$, with

$$\frac{f'}{R}=-\frac{(1+x)e^{-x}}{R^3},\qquad f''=\frac{(2+2x+x^2)e^{-x}}{R^3},\qquad \nabla^2f=\frac{x^2e^{-x}}{R^3}.$$

The component perpendicular to $\mathbf n$ is $-(1+x+x^2)e^{-x}/R^3$. The parallel one is $2(1+x)e^{-x}/R^3$, since the $x^2$ terms cancel. These are the two components of the stated tensor. ∎

At $\xi=0$ the speed of light disappears, and $G_{ij}(0)=(3n_in_j-\delta_{ij})/R^3$.

## Proof of (i): one-photon exchange

The molecules keep their states, so the intermediate state differs from the initial one by a single photon, and the energy denominator is $\omega$. Emission at A and absorption at B have the matrix elements

$$\langle1|{-\boldsymbol\mu_A\!\cdot\mathbf d}|0\rangle=ig(\mathbf e\cdot\boldsymbol\mu_A)e^{-i\mathbf k\cdot\mathbf R_A},\qquad
\langle0|{-\boldsymbol\mu_B\!\cdot\mathbf d}|1\rangle=-ig(\mathbf e\cdot\boldsymbol\mu_B)e^{i\mathbf k\cdot\mathbf R_B}.$$

Their product is $g^2(\mathbf e\cdot\boldsymbol\mu_A)(\mathbf e\cdot\boldsymbol\mu_B)e^{i\mathbf k\cdot\mathbf R}$. Emission at B and absorption at A give the complex conjugate. Second-order perturbation theory then yields

$$V=-\sum_{\mathbf k\lambda}\frac{2g^2}{\omega}(\mathbf e\cdot\boldsymbol\mu_A)(\mathbf e\cdot\boldsymbol\mu_B)\cos(\mathbf k\cdot\mathbf R).$$

Here $2g^2/\omega=4\pi/\mathcal V$: the frequency in the squared coupling cancels the one in the denominator. The polarization sum is $\sum_\lambda e_ie_j=\delta_{ij}-\hat k_i\hat k_j$, so $V=-\boldsymbol\mu_A\!\cdot G(0)\cdot\boldsymbol\mu_B$, which is (i). The missing number is $a=1$. ∎

## Proof of (ii): displacing the field

For a fixed vector $\boldsymbol\mu_A$, define in each mode

$$f=\frac{ig}{\omega}(\mathbf e\cdot\boldsymbol\mu_A)e^{-i\mathbf k\cdot\mathbf R_A}.$$

The field energy and the coupling of A combine into a square:

$$\omega a^\dagger a+\omega(fa^\dagger+f^*a)=\omega(a^\dagger+f^*)(a+f)-\omega|f|^2.$$

The operators $b=a+f$ obey the same commutation rules as $a$, and $\sum\omega|f|^2$ does not depend on $R$. Putting $a=b-f$ into the field at B gives $\mathbf d(\mathbf R_B)=\mathbf d_b(\mathbf R_B)+\mathbf E_A$, where $\mathbf d_b$ is the field written with $b$ and

$$\mathbf E_A=i\sum_{\mathbf k\lambda}g\,\mathbf e\left(-fe^{i\mathbf k\cdot\mathbf R_B}+f^*e^{-i\mathbf k\cdot\mathbf R_B}\right)=\sum_{\mathbf k\lambda}\frac{2g^2}{\omega}\mathbf e(\mathbf e\cdot\boldsymbol\mu_A)\cos(\mathbf k\cdot\mathbf R)=G(0)\boldsymbol\mu_A.$$

Apart from a constant, the Hamiltonian is now

$$H_B+\sum_{\mathbf k\lambda}\omega b^\dagger b-\boldsymbol\mu_B\!\cdot\mathbf d_b(\mathbf R_B)-\boldsymbol\mu_B\!\cdot\mathbf E_A.$$

The distance enters through the last term alone. No expansion in $\mu_A$ was made and no state of the field was assumed, so the result holds at any field temperature. The term with $\mathbf d_b$ is B's coupling to its own radiation field and dresses B.

To first order in $\mathbf E_A$, the permanent dipole of B gives $V$ again. To second order, with transition dipoles $\boldsymbol\mu_{0r}$ and excitation energies $\omega_r$,

$$-\sum_r\frac{|\boldsymbol\mu_{0r}\!\cdot\mathbf E_A|^2}{\omega_r}=-\tfrac12\mathbf E_A\!\cdot\alpha_B(0)\cdot\mathbf E_A,\qquad \alpha_{B,ij}(0)=2\sum_r\frac{\mu_{0r,i}\,\mu_{r0,j}}{\omega_r}.$$

∎

Average this over independent orientations. Since $\mathrm{Tr}\,G(0)^2=(2^2+1+1)/R^6=6/R^6$, the mean of $E_A^2$ is $\mu_A^2\cdot6/(3R^6)=2\mu_A^2/R^6$, and $\alpha_B$ is replaced by its mean value. Both directions together give $-(\mu_A^2\alpha_B+\mu_B^2\alpha_A)/R^6$.

## Proof of (iii): classical orientations

In the classical partition function the field amplitudes are integrated at given orientations. The same square can be completed, now for both dipoles, and the Gaussian integral leaves the weight $e^{-V/kT}$. How fast the molecules rotate does not matter, because classical equilibrium weights depend on the energy and not on the motion. The mean of $V$ vanishes, so for weak coupling

$$F=-kT\ln\langle e^{-V/kT}\rangle\approx-\frac{\langle V^2\rangle}{2kT},\qquad \langle V^2\rangle=\frac{\mu_A^2\mu_B^2}{9}\mathrm{Tr}\,G(0)^2=\frac{2\mu_A^2\mu_B^2}{3R^6}.$$

This is the Keesom energy. ∎

## Lemma 2: permanent and fluctuating parts

Let $\beta=1/kT$ and $\xi_n=2\pi nkT$. Write $\mathbf m$ for the mean dipole of a molecule and define its response at imaginary frequency by

$$\alpha_{ij}(i\xi_n)=\int_0^\beta d\tau\,e^{i\xi_n\tau}\langle\delta\mu_i(\tau)\,\delta\mu_j(0)\rangle,\qquad \delta\boldsymbol\mu=\boldsymbol\mu-\mathbf m.$$

To second order in the exchange, the free energy is the sum of $-\mathbf m_A\!\cdot G(0)\cdot\mathbf m_B$, the two static induction terms, and

$$F_{\rm fl}=-\frac{kT}{2}\sum_{n=-\infty}^{\infty}\mathrm{Tr}\left[\alpha_A(i\xi_n)G(i\xi_n)\alpha_B(i\xi_n)G(i\xi_n)\right].$$

*Proof.* In imaginary time the field is a set of thermal oscillators, whose time-ordered moments factor into pairs. Averaging over it therefore leaves the factor $\exp\iint\boldsymbol\mu_A(\tau)\cdot D(\tau-\tau')\cdot\boldsymbol\mu_B(\tau')\,d\tau\,d\tau'$ between the molecules, where $D$ is the correlation function of the field at B and A. With $N=1/(e^{\beta\omega}-1)$, each mode contributes to its Fourier component

$$g^2\int_0^\beta d\tau\,e^{i\xi_n\tau}\left[(N+1)e^{-\omega\tau}+Ne^{\omega\tau}\right]=g^2\left[\frac1{\omega-i\xi_n}+\frac1{\omega+i\xi_n}\right]=\frac{4\pi}{\mathcal V}\frac{\omega^2}{\omega^2+\xi_n^2},$$

so that component is $G(i\xi_n)$. The first-order term of $-kT\ln Z$ is $-\mathbf m_A\!\cdot G(0)\cdot\mathbf m_B$. In second order each molecule enters through its dipole correlation function, whose Fourier component is $\beta m_im_j\delta_{n0}+\alpha_{ij}(i\xi_n)$, and the four time integrals leave one sum over $n$ with prefactor $-kT/2$. The part with four factors $\mathbf m$ is removed by the logarithm. The mixed part is $-\tfrac12\mathbf m_A\!\cdot G(0)\alpha_B(0)G(0)\cdot\mathbf m_A$ and its partner with A and B exchanged. The rest is $F_{\rm fl}$. ∎

The factor $\delta_{n0}$ is the content of the theorem in one symbol: a constant dipole has no Fourier component except at $\xi=0$, where $G$ does not contain $c$. A fluctuating dipole samples all $\xi_n$, and for $n\neq0$ $G$ is cut off by $e^{-|\xi_n|R/c}$. Its $n=0$ term is not cut off, so at $T>0$ any fluctuation energy returns to an $R^{-6}$ law, for isotropic responses $-3kT\alpha_A(0)\alpha_B(0)/R^6$, once $R\gg c/(2\pi kT)$.

For isotropic responses the trace needed is

$$\mathrm{Tr}\,G^2=\frac{e^{-2x}}{R^6}\left[2(1+x+x^2)^2+4(1+x)^2\right]=\frac{2e^{-2x}}{R^6}P(x),$$

with $P=3+6x+5x^2+2x^3+x^4$. As $T\to0$, $kT\sum_n\to\int d\xi/2\pi$, and

$$E_{\rm fl}=-\frac{1}{\pi R^6}\int_0^\infty d\xi\,\alpha_A(i\xi)\alpha_B(i\xi)\,e^{-2x}P(x).$$

For $R\ll c/\omega$, with $\omega$ a typical excitation energy, $x\approx0$ and $P=3$. This is the London law $-C_6/R^6$, with $C_6=(3/\pi)\int_0^\infty\alpha_A\alpha_B\,d\xi$. For $R\gg c/\omega$ the exponential restricts $\xi$ to about $c/R$, where $\alpha(i\xi)\approx\alpha(0)$. Then $d\xi=(c/R)dx$ and

$$\int_0^\infty e^{-2x}P\,dx=\frac32+\frac32+\frac54+\frac34+\frac34=\frac{23}4,\qquad E_{\rm fl}\to-\frac{23\,c\,\alpha_A(0)\alpha_B(0)}{4\pi R^7}.$$

## Proposition: free quantum rotors

Let two equal linear molecules rotate freely, with levels $B_{\rm rot}J(J+1)$ and dipole $\mu$ along the axis.

(a) If $kT\gg B_{\rm rot}$, their orientation free energy to second order in the exchange is the Keesom law at every $R$ with $\mu^2/R^3\ll kT$, up to relative corrections of order $B_{\rm rot}/kT$.

(b) If both are in the state $J=0$ at $T=0$ and $\mu^2/R^3\ll B_{\rm rot}$, it is $-\mu^4/(6B_{\rm rot}R^6)$ for $R\ll c/2B_{\rm rot}$ and falls as $R^{-7}$ for $R\gg c/2B_{\rm rot}$.

*Proof.* A state of definite $J$ has definite parity, so $\mathbf m=0$ and the whole energy is $F_{\rm fl}$. The squared matrix element of $\cos\theta$ between $(J,M)$ and $(J+1,M)$ is $[(J+1)^2-M^2]/[(2J+1)(2J+3)]$, and its sum over $M$ is $(J+1)/3$. The transition energies are $\omega_\uparrow=2B_{\rm rot}(J+1)$ and $\omega_\downarrow=2B_{\rm rot}J$. Averaged over $M$, level $J$ therefore responds as

$$\alpha_J(i\xi)=\frac{2\mu^2}{3(2J+1)}\left[\frac{(J+1)\omega_\uparrow}{\omega_\uparrow^2+\xi^2}-\frac{J\omega_\downarrow}{\omega_\downarrow^2+\xi^2}\right].$$

(a) At $\xi=0$ the two terms cancel for every $J\ge1$, and $J=0$ gives $\mu^2/(3B_{\rm rot})$. Its population is $1/Z$, where the Euler–Maclaurin formula gives $Z\approx kT/B_{\rm rot}+\tfrac12-\tfrac16$. Hence

$$\alpha(0)\approx\frac{\mu^2}{3kT}\left(1-\frac{B_{\rm rot}}{3kT}\right).$$

The $n=0$ term of $F_{\rm fl}$ is $-3kT\alpha(0)^2/R^6$, which is the Keesom law times $1-2B_{\rm rot}/(3kT)$. For $n\ge1$, $\xi_n$ far exceeds the populated transition energies, so $\alpha(i\xi_n)\approx4B_{\rm rot}\mu^2/(3\xi_n^2)$. At $n=1$ this is $B_{\rm rot}/(\pi^2kT)$ relative to $\mu^2/(3kT)$, and it enters squared. Since $e^{-2x}P$ decreases with $x$, no distance enhances these terms.

(b) For $J=0$, $\alpha(i\xi)=\tfrac23\mu^2\omega/(\omega^2+\xi^2)$ with $\omega=2B_{\rm rot}$. Using $\int_0^\infty d\xi/(\omega^2+\xi^2)^2=\pi/(4\omega^3)$, the London form gives

$$-\frac{3}{\pi R^6}\cdot\frac{4\mu^4\omega^2}{9}\cdot\frac{\pi}{4\omega^3}=-\frac{\mu^4}{3\omega R^6}=-\frac{\mu^4}{6B_{\rm rot}R^6}.$$

The far law is the $R^{-7}$ result above with $\alpha(0)=\mu^2/(3B_{\rm rot})$. ∎

**Remark on induction.** A rotor in $J=0$ also polarizes the electrons of its partner through fluctuations. At short range, $\int_0^\infty\omega\,d\xi/(\omega^2+\xi^2)=\pi/2$ turns $E_{\rm fl}$ into $-\mu^2\alpha/R^6$, the averaged static result, but beyond $c/2B_{\rm rot}$ this energy too falls as $R^{-7}$. A hot rotor behaves differently. The $n=0$ term of $F_{\rm fl}$ is $-3kT\cdot\dfrac{\mu^2}{3kT}\left(1-\dfrac{B_{\rm rot}}{3kT}\right)\dfrac{\alpha}{R^6}$ at every $R$, which is $-\mu^2\alpha/R^6$ to leading order. For $n\neq0$ the rotor's response is $4B_{\rm rot}\mu^2/(3\xi_n^2)$. At $R\ll c/(2\pi kT)$ these terms add the relative amount $2\sum_{n\ge1}B_{\rm rot}/(\pi^2n^2kT)=B_{\rm rot}/(3kT)$, which restores the static value. At larger $R$ they are cut off. The induction by a linear molecule is thus unretarded when its dipole is clamped, unretarded apart from a relative part $B_{\rm rot}/(3kT)$ when its rotation is hot, and retarded when it is in $J=0$ at $T=0$.

## Two LiF molecules

The molecule is treated by restricted Hartree–Fock in the 6-311++G** basis, at the bond length that minimizes this energy, 2.978 bohr. The response comes from time-dependent Hartree–Fock. Electron correlation, vibrational polarizability and basis incompleteness are left out. At this level $\mu=2.618$ a.u., the mean polarizability is $5.642$ bohr³ and $C_6=15.39$ a.u. These digits define the model and are not converged properties of LiF. At the same bond length the aug-cc-pVTZ basis gives $\mu=2.563$, a polarizability of $7.45$ (32% larger) and $C_6=28.5$ (85% larger). The harmonic vibrational polarizability in the smaller basis is about $1.8$ bohr³ on average, a third of the electronic value. At 300 K, $kT=9.500\times10^{-4}$ hartree.

At $R=50$ bohr, $R^3=1.25\times10^5$ and $R^6=1.5625\times10^{10}$ in powers of bohr. The energies in hartree are:

- head-to-tail coupling: $-2(2.618)^2/R^3=-1.10\times10^{-4}$, or $-2.98$ meV;
- Keesom: $-(2.618)^4/(3\times9.500\times10^{-4}R^6)=-1.05\times10^{-6}$;
- induction, both directions: $-2(2.618)^2(5.642)/R^6=-4.95\times10^{-9}$;
- dispersion: $-0.9671\times15.39/R^6=-9.53\times10^{-10}$.

The factor 0.9671 is the retarded energy divided by the London value. The weak-coupling condition holds, with $\mu^2/(R^3kT)=0.058$. The dispersion entry is the $T=0$ formula, which agrees with the 300 K sum out to 5000 bohr. The list contains point-dipole terms only and is not a full energy budget. With the quadrupole moment $\Theta=4.43$ a.u. about the centre of mass, the thermal dipole–quadrupole term $-\mu^2\Theta^2/(kTR^8)$ is $-3.6\times10^{-9}$, and the rotor correction to the Keesom term found below is about $+4.5\times10^{-9}$. Both are comparable to induction and larger than dispersion. The full Hartree–Fock head-to-tail dimer gives $-2.99$ meV.

From 50 to 5000 bohr the first energy falls by $10^6$ and the next two by $10^{12}$. Dispersion falls faster: its ratio to the London value is 0.604 at 500 bohr and 0.102 at 5000 bohr, and its local power of $R$ goes from $-6.05$ through $-6.46$ to $-6.97$. The London and $R^{-7}$ laws cross at

$$R=\frac{23\,c\,\alpha(0)^2}{4\pi C_6}=\frac{23\times137.036\times5.642^2}{4\pi\times15.39}\approx519\ \text{bohr}\approx27\ \text{nm}.$$

Induction exceeds dispersion about 5 times at 50 bohr and about 49 times at 5000 bohr. In the aug-cc-pVTZ basis these factors become 3.5 and 36, the crossover moves to 490 bohr, and the head-to-tail coupling at 50 bohr becomes $-2.86$ meV. At 300 K the $R^{-7}$ range ends beyond $c/(2\pi kT)\approx2.3\times10^4$ bohr: at $2\times10^5$ bohr the local power of the dispersion energy is back at $-6.00$.

For rotation, $B_{\rm rot}=6.085\times10^{-6}$ hartree, so $B_{\rm rot}/kT=0.0064$ and the rotors are hot. The predicted ratio to the Keesom law is $1-\tfrac23(0.00641)=0.9957$. The full sum over rotor levels and retarded photons gives 0.9957 at $10^3$, $10^5$ and $10^8$ bohr. The last distance lies beyond $c/2B_{\rm rot}=1.13\times10^7$ bohr, or 0.60 mm, and no retardation appears.

In the rotational ground state at 0 K the same molecules behave differently. At 0.01, 1 and 100 times $c/2B_{\rm rot}$ the energy is 1.000, 0.868 and 0.024 of its short-range law, and the local power goes from $-6.00$ through $-6.20$ to $-7.00$.

The photon-mode sum of Lemma 1 was also tested by direct quadrature. At $\xi=0$, the numerical output shows $R^3G$ equal to 2 along $\mathbf n$ and $-1$ across it. The quadrature grid and cutoff scale with $R$, so $R$ drops out of $R^3G$ identically, and this checks the two numbers rather than the distance law. At $\xi=0.3$ hartree and $R=1000$ bohr, where $x=2.19$, the components are 0.714 and $-0.894$, as $2(1+x)e^{-x}$ and $-(1+x+x^2)e^{-x}$ require.

## Table of computed values

```
speed of light c = 137.036 a.u.
kT at 300 K = 9.5004e-04 Eh
Photon-mode sum at xi = 0, times R^3 (static: 2, -1):
  R = 1e+01 bohr: parallel 2.000000, perpendicular -1.000000
  R = 1e+03 bohr: parallel 2.000000, perpendicular -1.000000
  R = 1e+05 bohr: parallel 2.000000, perpendicular -1.000000
Same at xi = 0.3 Eh, R = 1000 bohr: 0.71442, -0.89401
Two-mode model, diagonalization / formula (model units):
  permanent-permanent  -0.67500 / -0.67500
  permanent-transition -0.45563 / -0.45562
  transition-transition -0.14822 / -0.14822
LiF bond length = 2.978 bohr
LiF dipole = 2.6176 e bohr (finite field 2.6175)
alpha parallel = 6.583 bohr^3 (finite field 6.583)
alpha perpendicular = 5.171 bohr^3 (finite field 5.171)
alpha mean = 5.642 bohr^3
dispersion C6 = 15.39 Eh bohr^6
dispersion crossover = 519 bohr = 27.4 nm
Energies in Eh: head-to-tail, Keesom, induction, dispersion
  R = 50 bohr: -1.096e-04, -1.054e-06, -4.948e-09, -9.526e-10
  R = 500 bohr: -1.096e-07, -1.054e-12, -4.948e-15, -5.951e-16
  R = 5000 bohr: -1.096e-10, -1.054e-18, -4.948e-21, -1.005e-22
Dispersion / London value, and local power of R:
  R = 50 bohr: 0.9671, -6.049
  R = 500 bohr: 0.6042, -6.462
  R = 5000 bohr: 0.1020, -6.968
dispersion 300 K / 0 K at 5000 bohr = 1.00000
mu^2/(R^3 kT) at 50 bohr = 0.0577
Keesom quadrature / formula at 50 bohr = 0.99984
head-to-tail at 50 bohr = -2.983 meV
rotational constant B_rot = 6.085e-06 Eh, B_rot/kT = 0.00641
Quantum rotors at 300 K with retarded photons / Keesom:
  R = 1e+03 bohr: 0.99574
  R = 1e+05 bohr: 0.99574
  R = 1e+08 bohr: 0.99574
c/(2 B_rot) = 1.126e+07 bohr = 0.596 mm
Ground-state rotors at 0 K: R 2B_rot/c, energy / R^-6 law, local power:
  0.01: 0.99997, -6.000
  1: 0.86836, -6.199
  100: 0.02439, -6.999
```
